# Koopmans-compliant exact-exchange fraction for a gate-oxide defect level

## Problem

A hybrid functional replaces a fraction $a$ of its semilocal exchange by exact exchange. It is applied to a localized defect orbital in a high-permittivity gate oxide, in the regime of an oxygen vacancy in HfO₂. One spin orbital is followed. It is empty in charge state $+1$ and filled in the neutral state, and the ions stay at the relaxed positions of the neutral defect. The computed levels are:

| $a$ | empty, $e_E$ (eV) | filled, $e_F$ (eV) |
|---|---|---|
| 0 | 2.0 | 3.0 |
| 0.5 | 3.2 | 2.2 |

The zero of energy is the valence-band edge found at $a=0$. It is carried to other $a$ by aligning the average electrostatic potential. The levels are already corrected for the periodic images of the charged defect.

(a) Why should the empty and filled levels agree, and what do the signs of their differences in the table mean?

(b) Interpolate linearly to find the fraction at which they agree, and the common level.

(c) Is this level the vertical charge-transition energy? State the condition and estimate the possible error.

(d) How do errors in the two levels move the answer? Apply the result to a 0.1 eV departure from linearity, and to a missing image correction in a cubic cell of side $L=1.0$ nm with electronic permittivity $\varepsilon_\infty=4.5$.

(e) At the fraction found, take band edges at $-0.8$ and $5.0$ eV on the same scale, and a relaxation energy of 0.5 eV for the positive state. Place the vertical and thermodynamic levels in the gap. Find the thermal spread at 358 K and the potential-energy drop over 1.0 nm in a field of 2.0 MV/cm.

The values in (d) and (e) are rough and illustrative, chosen for an oxide like HfO₂; they are not results of a calculation on it.

## Solution

### (a) The Koopmans condition

Let $f$ be the occupation of the defect orbital, from 0 (charge $+1$) to 1 (neutral), and let $E(f)$ be the energy minimized over all orbitals. The one-electron operator $h$ is the derivative of the energy with respect to the density matrix, and $h\phi_i=e_i\phi_i$. When $f$ changes, the energy changes both directly and through the orbitals:

$$
\frac{dE}{df}=\langle\phi|h|\phi\rangle+\sum_i f_i\left(\left\langle\frac{d\phi_i}{df}\Big|h\Big|\phi_i\right\rangle+\text{c.c.}\right).
$$

Since $h\phi_i=e_i\phi_i$, the sum is $\sum_i f_ie_i\,d\langle\phi_i|\phi_i\rangle/df$. It vanishes because the orbitals stay normalized. What remains is Janak's theorem, $dE/df=e(f)$, and its integral is

$$
\mu_v\equiv E(\text{neutral})-E(+)=\int_0^1 e(f)\,df .
$$

This is the vertical transition energy, vertical because the ions do not move. For an exact functional the energy is linear between whole electron numbers, so $e(f)$ is constant for $0<f<1$ and its limits at the two ends agree. (The exact Kohn–Sham potential can jump by a constant at a whole electron number, so the limits must be taken from inside the interval. The hybrids used here have no such jump, and their end values are simply $e_E=e(0)$ and $e_F=e(1)$.) Requiring $e_E=e_F$ of an approximate functional is the Koopmans condition used here.

At $a=0$ the level rises by $3.0-2.0=1.0$ eV on filling. The energy therefore has a larger slope at $f=1$ than at $f=0$, as a convex curve has. The source is the electron's repulsion from its own charge. With frozen orbitals, the Hartree energy contains $\tfrac12Jf^2$, where $J$ is the Coulomb self-repulsion of the orbital density, and semilocal exchange removes this term incompletely.

At $a=0.5$ the level falls by $3.2-2.2=1.0$ eV, the sign of a concave curve. That exact exchange can overshoot is seen most simply at $a=1$ without correlation. The exact-exchange self-term is $-\tfrac12Jf^2$, which cancels the Hartree one, so for any fixed set of orbitals the energy is linear in $f$. The true $E(f)$ is the lowest of all these straight lines at each $f$. A lower envelope of straight lines is concave, so $e(f)$ cannot rise with $f$. Orbital relaxation thus leaves the filled level at or below the empty one.

The difference $e_E-e_F$ changes sign between the two fractions. If it varies continuously, it vanishes somewhere between them.

### (b) The interpolation

A hybrid energy has the form $E_a=E_0+a\,(E_x^{\text{exact}}-E_x^{\text{loc}})$. With fixed orbitals its derivative with respect to $f$ is linear in $a$. Curvature in $a$ comes from the response of the orbitals, which linear interpolation neglects. The slopes are

$$
s_E=\frac{3.2-2.0}{0.5}\ \text{eV}=2.4\ \text{eV},\qquad
s_F=\frac{2.2-3.0}{0.5}\ \text{eV}=-1.6\ \text{eV}.
$$

Setting $e_E(0)+s_Ea=e_F(0)+s_Fa$ and collecting the terms in $a$ gives

$$
a_K=\frac{e_F(0)-e_E(0)}{s_E-s_F}=\frac{3.0-2.0}{2.4+1.6}=0.25 .
$$

The two lines give the same level there:

$$
e_E=2.0+2.4\times0.25=2.6\ \text{eV},\qquad
e_F=3.0-1.6\times0.25=2.6\ \text{eV}.
$$

In SI units this is $4.17\times10^{-19}$ J. The fraction lies midway between the data because the differences at the two ends, $-1.0$ and $+1.0$ eV, are equal and opposite.

The formula fails if $s_E=s_F$, since exact exchange then does not change the difference. If the differences at both ends had the same sign, the crossing would lie outside the data and would be an extrapolation.

The choice of reference does not affect $a_K$. Measuring both levels from a band edge $v(a)$ subtracts the same quantity from each, and it cancels in $e_E=e_F$. It does change the quoted level, so the band edge must be taken at the same $a$.

### (c) Eigenvalue and total-energy difference

Equal end values do not prove that $e(f)$ is flat between them. Suppose that $e(f)=e_K+4bf(1-f)$, which equals $e_K$ at both ends and $e_K+b$ at $f=\tfrac12$. Then

$$
\mu_v=e_K+4b\left(\frac12-\frac13\right)=e_K+\frac{2b}{3}.
$$

So 2.6 eV is the vertical transition energy if $e(f)$ is flat at $a_K$, or at least if its average over $f$ equals its end value.

A known source of such bending is semilocal exchange in a spin channel that starts almost empty. Consider the local density approximation for a frozen orbital with no other electrons of its spin nearby. The exchange energy is proportional to the integral of the spin density to the power $4/3$, so it varies as $-Kf^{4/3}$. Its contribution to the level is $-cf^{1/3}$ with $c=\tfrac43K$. The mean of the end values is $-c/2$, while the integral is $-\tfrac34c$. The mean therefore lies too high by

$$
-\frac c2+\frac{3c}{4}=\frac c4 .
$$

For a general semilocal exchange energy, call this midpoint error $X$:

$$
X=\frac{v(0)+v(1)}2-\left[E_x^{\text{loc}}(1)-E_x^{\text{loc}}(0)\right],\qquad v=\frac{dE_x^{\text{loc}}}{df}.
$$

In a hybrid, local exchange has weight $1-a$. The Hartree and exact-exchange energies are at most quadratic in $f$ for frozen orbitals, so their derivatives are linear and the mean of the ends gives their integrals without error. With frozen orbitals and no correlation, then,

$$
\frac{e_E+e_F}{2}-\mu_v=(1-a)X .
$$

**A test on a real two-electron level.** The 3s shell of a free magnesium atom can be emptied and filled in one spin channel, like the defect orbital. The calculation mixes PBE exchange with exact exchange in the def2-TZVP basis and omits correlation. It tests the method, not the oxide's numbers. In the larger def2-QZVPP basis with a finer integration grid, the energies at $a=0$, at $a=1$ and at the crossing move by up to 0.03 eV and the crossing fraction by 0.003, and the energies at $a=0.5$ by up to 0.02 eV, so the third decimals serve only for comparisons within one basis. All energies are in eV:

| $a$ | $e_E$ | $e_F$ | $\mu_v$ |
|---|---|---|---|
| 0 | $-9.133$ | $-4.051$ | $-6.895$ |
| 0.5 | $-7.627$ | $-5.479$ | $-6.750$ |
| 1 | $-6.422$ | $-6.884$ | $-6.611$ |

The signs behave as in (a). Linear interpolation between $a=0$ and $1$ predicts a crossing at $a=0.917$ and $-6.648$ eV. A self-consistent calculation at that fraction gives $e_E=-6.600$ and $e_F=-6.652$ eV. The remaining difference of 0.05 eV is about 1 % of the 5.08 eV difference at $a=0$. At $a=0.5$ the empty level lies 0.151 eV above its straight line and the filled level 0.011 eV below, so linearity in $a$ is good but not perfect. In def2-QZVPP these departures are 0.175 and 0.010 eV.

The integral of $e(f)$ over fractional occupations is $-6.895$ eV at $a=0$ and $-6.634$ eV at the crossing. Both agree with the total-energy differences to the digits shown, as Janak's theorem requires. The midpoint error is 0.304 eV at $a=0$ and $-0.042$ eV at $a=1$, where no local exchange is left (0.28 and $-0.039$ eV in def2-QZVPP). The frozen-orbital value is $X=0.432$ eV with the orbitals of the neutral atom (0.40 eV with those of the ion; larger bases give 0.43 to 0.44 eV and 0.37 eV), larger than the full error at $a=0$; orbital relaxation, which the frozen estimate omits, accounts for the difference.

At the atom's crossing, the predicted level is only 0.015 eV below the total-energy difference. This close agreement need not carry over to the oxide, because local exchange has weight $1-0.917=0.083$ in the atom but 0.75 at $a=0.25$. If the defect had the atom's $X$, the frozen-orbital estimate would be

$$
(1-0.25)\times0.432\ \text{eV}=0.32\ \text{eV},
$$

and $\mu_v$ would be near 2.3 eV instead of 2.6 eV. This indicates a possible size and is not a correction to apply, since the defect orbital has a different shape and surroundings. For the atom itself, self-consistent calculations at $a=0.25$ give a midpoint error of 0.27 eV without correlation and 0.32 eV with PBE correlation, each about 0.01 eV lower in def2-QZVPP, so the estimate has the right size there. For the oxide, the matter is settled by computing the total energies of both charge states at $a=0.25$.

The atom's fraction of 0.917 also depends on the omission of correlation: with PBE correlation, the same interpolation gives 0.88 (0.895 in def2-QZVPP). Neither value is a guide to the fraction for the oxide, which has to be found from the oxide's own levels.

### (d) Sensitivity to errors in the levels

Let the levels contain errors $d_E$ and $d_F$ that do not depend on $a$. The crossing condition becomes

$$
e_E(0)+d_E+s_Ea=e_F(0)+d_F+s_Fa .
$$

Solving for $a$ and subtracting $a_K$ gives

$$
\delta a=\frac{d_F-d_E}{s_E-s_F}.
$$

The common level moves by the error of the empty line plus its slope times $\delta a$:

$$
\delta e=d_E+s_E\,\frac{d_F-d_E}{s_E-s_F}
=\frac{s_Ed_F-s_Fd_E}{s_E-s_F}=0.6\,d_F+0.4\,d_E .
$$

**Departure from linearity.** Two points always fit a line, so the data cannot test their own linearity. Suppose that each true curve is a parabola through its two data points and departs from the line by 0.1 eV at $a=0.25$. The departure is greatest there, so to first order it is constant near the crossing and the formulas apply. With $d_F=+0.1$ and $d_E=-0.1$ eV, the fraction moves by $0.2/4.0=0.05$. With both equal to $+0.1$ eV, the fraction stays and the level rises by 0.1 eV. A third calculation at $a=0.25$ would measure these departures.

**Image correction.** A periodic calculation repeats the charge $+e$ in every cell and adds a uniform neutralizing background. For a point charge in a cubic lattice, with the average potential set to zero, the other charges and the background produce at the charge the potential

$$
\varphi=-\frac{\xi e}{4\pi\varepsilon_0\varepsilon_\infty L}.
$$

To find $\xi$, set $L=1$ and drop the prefactor $e/(4\pi\varepsilon_0\varepsilon_\infty)$. Sum over neutral cubes, each a unit charge with its share of background, up to $M$ cells from the centre in each direction:

$$
-\xi=\lim_{M\to\infty}\left[\sum_{\mathbf n\ne0}\frac1{|\mathbf n|}-B(2M+1)^2\right]-\frac{\pi}{6}.
$$

Here $B=\int d^3r/r$ over a unit cube centred on the origin, and for a cube of side $2M+1$ the integral grows as the side squared. The last term sets the average potential to zero. A neutral cell of cubic symmetry has $\rho(\mathbf k)\approx-\tfrac16k^2\int\rho r^2d^3r$ at small $k$. The mean potential is the limit of $4\pi\rho(\mathbf k)/k^2$, which is $-\tfrac{2\pi}{3}\int\rho r^2d^3r$. The point charge contributes nothing to this integral and the background contributes $-3\times\tfrac1{12}=-\tfrac14$, so the mean is $+\pi/6$ and must be subtracted. With $M=20$ the sum gives $\xi=2.83731$; an independent Ewald sum gives 2.83730.

An electron has charge $-e$, so its level shifts by $-e\varphi$, which is upward:

$$
\Delta=\frac{2.837\,e^2}{4\pi\varepsilon_0\times4.5\times1.0\ \text{nm}}=0.91\ \text{eV}.
$$

The electronic permittivity is used because the ions are fixed. The filled level belongs to the neutral cell and has no such shift. The estimate treats the defect charge as compact compared with $L$. If the orbital and the missing charge are both Gaussians of root-mean-square radius 0.2 nm, the shift is smaller by about 0.05 eV.

If the table had been uncorrected, the true empty levels would be lower by $\Delta$. With $d_E=-0.908$ eV and $d_F=0$,

$$
a=0.25+\frac{0.908}{4.0}=0.48,\qquad e=2.6-0.4\times0.908=2.24\ \text{eV}.
$$

Conversely, if the table is correct but a calculation omits the correction, its empty levels are too high by $\Delta$, and it finds $a=0.02$ and 2.96 eV. It would suggest that almost no exact exchange is needed. For this cell the image correction decides the fraction, so the statement that the data are corrected is essential to the result in (b).

### (e) Position in the gap and the effects of ions, heat and field

The gap is $5.0-(-0.8)=5.8$ eV. The vertical level is $2.6+0.8=3.4$ eV above the valence edge and $5.0-2.6=2.4$ eV below the conduction edge. Using the $a=0$ valence edge instead would put it 0.8 eV too close to the valence band. The Koopmans condition concerns the defect orbital and does not by itself guarantee a correct band gap.

For the relaxation, let $Q$ be a displacement coordinate, scaled so that the neutral energy is $E_0=\tfrac12Q^2$. Take the positive state to have the same stiffness and a linear coupling $g$:

$$
E_+(Q)=\tfrac12Q^2-\mu_v-gQ .
$$

At the neutral geometry, $Q=0$, the difference $E_0-E_+$ is $\mu_v$, as it should be. The condition $dE_+/dQ=Q-g=0$ puts the minimum of $E_+$ at $Q=g$, where $E_+=-\mu_v-\tfrac12g^2$. The relaxation energy is therefore $\lambda=E_+(0)-E_+(g)=\tfrac12g^2$. The thermodynamic level compares the two minima:

$$
\mu_{th}=0-(-\mu_v-\lambda)=\mu_v+\lambda=2.6+0.5=3.1\ \text{eV}.
$$

This is 1.9 eV below the conduction edge. Removing the electron with the ions fixed costs 2.4 eV; if the ions can relax, the cost is 0.5 eV less. Both figures take $\mu_v=2.6$ eV and so carry the condition found in (c).

In the neutral state the instantaneous level is $\mu_v+gQ$. Classical thermal motion has $\langle Q^2\rangle=kT$, so the standard deviation of the level is

$$
\sigma=g\sqrt{kT}=\sqrt{2\lambda kT}=\sqrt{2\times0.5\times0.0309}\ \text{eV}=0.18\ \text{eV}.
$$

For a quantum oscillator of frequency $\omega$, $kT$ is replaced by $\tfrac12\hbar\omega\coth(\hbar\omega/2kT)$, which is never smaller. Within the harmonic model the classical spread is thus a lower bound.

A field of 2.0 MV/cm is 0.20 V/nm, so the potential energy of an electron changes by 0.20 eV over 1.0 nm. A uniform field moves the defect level and the local band edges together. To leading order it changes the alignment with an electrode, not the depth below the local conduction edge. The barrier to thermal emission does change: an electron leaving the vacancy is attracted by the positive charge left behind, and the field lowers the top of that Coulomb barrier (the Poole–Frenkel effect). For a point charge in this field the lowering is about 0.5 eV with a permittivity of 4.5 and 0.24 eV with 20, so the depths given above are not emission barriers in the field.

**Comparison with a real gate stack.** A gap near 6 eV is a reasonable rough figure for HfO₂. Calculated vacancy levels depend on the charge state, the oxygen site and the functional, so the depths found here are illustrative. The model assumes one isolated defect in a perfect crystal. A real film is a few nanometres thick, often polycrystalline or amorphous, and its vacancies have different surroundings, so a distribution of levels is to be expected. The field alone separates, by 0.20 eV relative to an electrode, two identical defects whose positions along the field differ by 1 nm. A vacancy may also lose a second electron. The $(+/0)$ level does not show whether the $+1$ state is stable; that requires the $(2+/+)$ level as well.

For these data, leaving out the image correction would move the common level by 0.36 eV and the fraction by 0.23. Relaxation separates the thermodynamic level from the vertical one by 0.5 eV, and bending in $f$ could change the vertical level by about 0.3 eV. A departure from linearity in $a$ of only 0.1 eV can move the fraction by 0.05, so the second decimal of $a_K=0.25$ is a property of the interpolation, not a measure of how well the fraction is known. The main values are in the numerical output below.

## Computed values

```
a=0.0: empty 2.0, filled 3.0, midpoint 2.50 eV
a=0.5: empty 3.2, filled 2.2, midpoint 2.70 eV
slopes: empty 2.40, filled -1.60 eV
Koopmans fraction 0.250
common level 2.600 eV = 4.1657e-19 J
Mg 3s: PBE and exact exchange, no correlation, def2-TZVP
Mg a=0: empty -9.133, filled -4.051, total-energy difference -6.895 eV
Mg a=0.5: empty -7.627, filled -5.479, total-energy difference -6.750 eV
Mg a=1: empty -6.422, filled -6.884, total-energy difference -6.611 eV
Mg crossing: empty -6.600, filled -6.652, total-energy difference -6.634 eV
Mg crossing+0.2: empty -6.188, filled -7.209, total-energy difference -6.580 eV
Mg predicted crossing fraction 0.917
Mg predicted crossing level -6.648 eV
Mg crossing level minus total-energy difference -0.015 eV
Mg bow at a=0.5: empty 0.151, filled -0.011 eV
Mg tolerance for linearity in a 0.254 eV
Mg Janak integral: a=0 -6.895, crossing -6.634 eV
Mg midpoint error: a=0 0.304, a=1 -0.042 eV
Mg frozen-orbital local-exchange error X 0.432 eV
size indication (1-a)X at a=0.25: 0.32 eV
image constant: Ewald 2.83730, direct 2.83731
rough eps_inf 4.5, cell side 1.0 nm
image shift of empty level 0.908 eV
if data were uncorrected: true fraction 0.477, true level 2.237 eV
if correction is left out of good data: fraction 0.023, level 2.963 eV
bow 0.1 eV, opposite signs: fraction shift 0.050
bow 0.1 eV, same sign: level shift 0.100 eV
rough band edges at a=0.25: -0.8 and 5.0 eV
band gap 5.8 eV
level above valence edge 3.40 eV
level below conduction edge 2.40 eV
rough relaxation energy 0.5 eV
thermodynamic level 3.10 eV
thermodynamic depth below conduction edge 1.90 eV
temperature 358 K, kT 0.0309 eV
thermal spread of vertical level 0.176 eV
oxide field 2.0 MV/cm, distance 1.0 nm
potential-energy drop 0.20 eV
```
